# Low-energy Born phase shift from a polarization potential: a program that tests the result

```python
"""
Result under test (atomic units): for an electron scattered by the tail
V(r) = -alpha/(2 r^4), the Born phase shift for l >= 1 is
    tan(delta_l) = pi alpha k^2 / [(2l-1)(2l+1)(2l+3)],
and it is the leading low-energy term of the true phase shift, provided
that the wave l has no bound state or resonance at zero energy.
Symbols: alpha polarizability (a0^3), k wave number (1/a0), l angular
momentum, x = k r, U = -2V/k^2, S = x j_l(x), C = -x y_l(x),
I_n = integral of S^2 / x^n over x from 0 to infinity.
The true phase shift is found by integrating the radial equation
    u'' = [l(l+1)/x^2 - 1 - U(x)] u,   u -> A (S + tan(delta) C).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn, eval_legendre

HARTREE_EV = const.value("Hartree energy in eV")
BOHR_M = const.value("Bohr radius")
BOHR_ANGSTROM = BOHR_M * 1e10
X_END = 200.0
GAUSS_T, GAUSS_W = np.polynomial.legendre.leggauss(20)


def born_tan(l, alpha, k):
    return np.pi * alpha * k**2 / ((2*l - 1) * (2*l + 1) * (2*l + 3))


def panel_rule(edges):
    half = 0.5 * np.diff(edges)[:, None]
    mid = 0.5 * (edges[1:] + edges[:-1])[:, None]
    return (mid + half * GAUSS_T).ravel(), (half * GAUSS_W).ravel()


def free_waves(l, x):
    j, y = spherical_jn(l, x), spherical_yn(l, x)
    dj = spherical_jn(l, x, derivative=True)
    dy = spherical_yn(l, x, derivative=True)
    return x * j, j + x * dj, -x * y, -y - x * dy


def integrate_wave(l, strength, x_start, u_start, du_start, dense=False):
    """Return tan(delta), amplitude A and the solver's solution."""
    barrier = l * (l + 1)

    def rhs(x, state):
        factor = barrier / x**2 - 1.0 - strength(x)
        return [state[1], factor * state[0]]

    sol = solve_ivp(rhs, (x_start, X_END), [u_start, du_start],
                    method="DOP853", rtol=1e-12, atol=1e-14,
                    dense_output=dense)
    assert sol.success
    u, du = sol.y[0, -1], sol.y[1, -1]
    s, ds, c, dc = free_waves(l, X_END)
    amplitude = -(u * dc - du * c)
    return (u * ds - du * s) / amplitude, amplitude, sol


def hard_core_tan(l, alpha, k, radius, c6=0.0):
    """Hard core plus the tail -alpha/(2r^4) - c6/(2r^6) outside it."""
    g4, g6 = alpha * k**2, c6 * k**4
    return integrate_wave(l, lambda x: g4 / x**4 + g6 / x**6,
                          k * radius, 0.0, 1.0)[0]


def smooth_core(l, alpha, k, d, dense=False):
    """V = -alpha / (2 (r^2 + d^2)^2), regular at the origin."""
    g4, shift = alpha * k**2, (k * d)**2
    x_start = 0.01 * k
    return integrate_wave(l, lambda x: g4 / (x**2 + shift)**2,
                          x_start, x_start, l + 1.0, dense)


# ---- Integrals of spherical Bessel functions by quadrature ----
x_max = 2000.0
xq, wq = panel_rule(np.linspace(0.0, x_max, 1001))
print("Bessel integrals by quadrature (dimensionless):")
integral4 = {}
for l in (1, 2, 3, 4):
    j_squared = spherical_jn(l, xq)**2
    i2 = np.sum(wq * j_squared) + 0.5 / x_max   # mean value of the tail
    i4 = np.sum(wq * j_squared / xq**2)
    integral4[l] = i4
    assert abs(i2 - np.pi / (2 * (2*l + 1))) < 1e-6
    assert abs((4*l*(l + 1) - 3) * i4 - 2 * i2) < 3e-6
    assert abs(i4 / born_tan(l, 1.0, 1.0) - 1) < 1e-6
    print(f"  l={l}: I2 = {i2:.6f}, I4 = {i4:.6f}")

# Fourier form of j_l on a Legendre polynomial
for l in (1, 2, 3):
    for x in (0.8, 2.7, 6.0):
        wave = np.sum(GAUSS_W * eval_legendre(l, GAUSS_T)
                      * np.exp(1j * x * GAUSS_T)) / (2 * 1j**l)
        assert abs(wave - spherical_jn(l, x)) < 1e-10

# ---- Exact integral identity, where Born itself is inaccurate ----
alpha, core_radius, smooth_d = 11.0, 1.7, 2.0
k_test = 0.3
tan_exact, amp, sol = smooth_core(1, alpha, k_test, smooth_d, dense=True)
xi, wi = panel_rule(np.geomspace(0.01 * k_test, X_END, 301))
U = alpha * k_test**2 / (xi**2 + (k_test * smooth_d)**2)**2
S = xi * spherical_jn(1, xi)
tan_identity = np.sum(wi * U * sol.sol(xi)[0] * S) / amp
tan_first_order = np.sum(wi * U * S**2)
assert abs(tan_identity - tan_exact) < 1e-6
assert abs(tan_first_order - tan_exact) > 1e-4
print(f"Smooth core, d = {smooth_d:.1f} a0, l=1, k = {k_test:.1f} 1/a0:")
print(f"  tan(delta) from wave {tan_exact:.6f}, identity"
      f" {tan_identity:.6f}, Born {tan_first_order:.6f}")

# ---- Low-energy limit with two different cores ----
print("Ratio true/formula at low k (dimensionless):")
for l in (1, 2):
    k = 0.005
    ratio_hard = hard_core_tan(l, alpha, k, core_radius) / born_tan(l, alpha, k)
    ratio_soft = smooth_core(l, alpha, k, smooth_d)[0] / born_tan(l, alpha, k)
    assert abs(ratio_hard - 1) < 0.05 and abs(ratio_soft - 1) < 0.05
    print(f"  l={l}, k={k} 1/a0: hard core {ratio_hard:.5f},"
          f" smooth core {ratio_soft:.5f}")

# order in k of the relative deviation: 1 for l=1, 2 for l=2
orders = {}
for l, k in ((1, 0.01), (2, 0.04)):
    dev = [hard_core_tan(l, alpha, q, core_radius) / born_tan(l, alpha, q) - 1
           for q in (k, k / 2)]
    orders[l] = np.log2(dev[0] / dev[1])
assert abs(orders[1] - 1) < 0.05
assert abs(orders[2] - 2) < 0.4     # cubic core term is still visible
print(f"Power of k in relative deviation: l=1 {orders[1]:.3f},"
      f" l=2 {orders[2]:.3f}")

# p-wave core term from the zero-energy solution
b = np.sqrt(alpha)
z_core = b / core_radius
c_core = spherical_yn(1, z_core) / spherical_jn(1, z_core)
core_coefficient = c_core * b**3 / 9
k = 0.01
measured = (hard_core_tan(1, alpha, k, core_radius)
            - born_tan(1, alpha, k)) / k**3
assert abs(measured / core_coefficient - 1) < 0.03
print(f"p-wave k^3 coefficient: formula {core_coefficient:.4f} a0^3,"
      f" from wave {measured:.4f} a0^3")

# s wave: scattering length leads, the continued formula is second
scattering_length = b / np.tan(z_core)
k = 0.001
s_second = hard_core_tan(0, alpha, k, core_radius) + scattering_length * k
s_ratio = s_second / born_tan(0, alpha, k)
assert abs(s_ratio - 1) < 0.05
print(f"s wave: scattering length {scattering_length:.4f} a0,"
      f" second term/formula {s_ratio:.4f}")

# ---- Worked example: hard-core model, alpha roughly that of argon ----
print(f"Example: alpha = {alpha:.1f} a0^3, core radius = {core_radius:.1f} a0")
print("tan(delta): formula, hard-core model, ratio model/formula")
ratios = {}
for energy in (0.01, 0.04, 0.1, 1.0, 3.0):
    k = np.sqrt(2 * energy / HARTREE_EV)
    print(f" E = {energy:.2f} eV, k = {k:.5f} 1/a0,"
          f" alpha k^2 = {alpha * k**2:.5f} a0")
    for l in (1, 2, 3):
        born = born_tan(l, alpha, k)
        model = hard_core_tan(l, alpha, k, core_radius)
        ratios[energy, l] = model / born
        print(f"  l={l}: {born:.4e}, {model:.4e}, {model / born:.4f}")
assert abs(ratios[0.1, 2] - 1) < 0.02
assert abs(ratios[0.1, 1] - 1) > abs(ratios[0.1, 2] - 1)

energy = 0.1
k = np.sqrt(2 * energy / HARTREE_EV)


def partial_cross_section(l, tangent):
    sine_squared = tangent**2 / (1 + tangent**2)
    return 4*np.pi*(2*l + 1) * sine_squared / k**2 * BOHR_ANGSTROM**2


print("Partial cross sections at 0.1 eV (angstrom^2):")
sigma_s = partial_cross_section(0, hard_core_tan(0, alpha, k, core_radius))
print(f"  l=0: model {sigma_s:.4f}")
for l in (1, 2):
    sigma_born = partial_cross_section(l, born_tan(l, alpha, k))
    sigma_model = partial_cross_section(
        l, hard_core_tan(l, alpha, k, core_radius))
    print(f"  l={l}: formula {sigma_born:.5f}, model {sigma_model:.5f}")

# ---- Sensitivity to neglected effects at 0.1 eV ----
print("Sensitivity to neglected effects at 0.1 eV:")
for radius in (1.5, 1.9):
    ratio = hard_core_tan(1, alpha, k, radius) / born_tan(1, alpha, k)
    print(f"  p wave, core {radius:.1f} a0: model/formula = {ratio:.4f}")

# The r^-6 tail below counts quadrupole polarization only. The lag of the
# induced dipole adds an r^-6 term of opposite sign and comparable size, so
# the d- and p-wave shifts test sensitivity; they are not argon's net correction.
c6 = 50.0     # rough size of argon's quadrupole polarizability, a0^5
i6_d = np.sum(wq * spherical_jn(2, xq)**2 / xq**4)
d_shift = c6 * k**2 * i6_d / (alpha * integral4[2])
print(f"  r^-6 tail, coefficient {c6:.0f} a0^5: d wave changes by"
      f" {100 * d_shift:.2f} %")

# the core is readjusted so that the low-energy s wave stays the same
k_match = 0.01
target = hard_core_tan(0, alpha, k_match, core_radius)
new_radius = brentq(
    lambda r: hard_core_tan(0, alpha, k_match, r, c6) - target,
    1.75, 2.6, xtol=1e-5)
p_ratio = hard_core_tan(1, alpha, k, new_radius, c6) / born_tan(1, alpha, k)
print(f"  same tail, p wave, core reset to {new_radius:.3f} a0:"
      f" model/formula = {p_ratio:.4f}")

pressure_mtorr, temperature = 10.0, 300.0
density = (pressure_mtorr * 1e-3 * const.torr) / (const.k * temperature)
spacing_nm = density**(-1/3) * 1e9
reduced_wavelength_nm = BOHR_M / k * 1e9
assert spacing_nm > 20 * reduced_wavelength_nm
print(f"  gas at {pressure_mtorr:.0f} mTorr, {temperature:.0f} K: spacing"
      f" {spacing_nm:.1f} nm, 1/k = {reduced_wavelength_nm:.3f} nm")

print("no test failed")
```

It prints:

```
Bessel integrals by quadrature (dimensionless):
  l=1: I2 = 0.523599, I4 = 0.209440
  l=2: I2 = 0.314159, I4 = 0.029920
  l=3: I2 = 0.224399, I4 = 0.009973
  l=4: I2 = 0.174533, I4 = 0.004533
Smooth core, d = 2.0 a0, l=1, k = 0.3 1/a0:
  tan(delta) from wave 0.115772, identity 0.115772, Born 0.100729
Ratio true/formula at low k (dimensionless):
  l=1, k=0.005 1/a0: hard core 0.99231, smooth core 0.99074
  l=2, k=0.005 1/a0: hard core 1.00001, smooth core 0.99995
Power of k in relative deviation: l=1 1.004, l=2 1.885
p-wave k^3 coefficient: formula -3.5338 a0^3, from wave -3.5513 a0^3
s wave: scattering length -1.3253 a0, second term/formula 1.0065
Example: alpha = 11.0 a0^3, core radius = 1.7 a0
tan(delta): formula, hard-core model, ratio model/formula
 E = 0.01 eV, k = 0.02711 1/a0, alpha k^2 = 0.00808 a0
  l=1: 1.6933e-03, 1.6217e-03, 0.9577
  l=2: 2.4190e-04, 2.4200e-04, 1.0004
  l=3: 8.0633e-05, 8.0638e-05, 1.0001
 E = 0.04 eV, k = 0.05422 1/a0, alpha k^2 = 0.03234 a0
  l=1: 6.7731e-03, 6.1870e-03, 0.9135
  l=2: 9.6759e-04, 9.6911e-04, 1.0016
  l=3: 3.2253e-04, 3.2262e-04, 1.0003
 E = 0.10 eV, k = 0.08573 1/a0, alpha k^2 = 0.08085 a0
  l=1: 1.6933e-02, 1.4546e-02, 0.8590
  l=2: 2.4190e-03, 2.4271e-03, 1.0034
  l=3: 8.0633e-04, 8.0691e-04, 1.0007
 E = 1.00 eV, k = 0.27111 1/a0, alpha k^2 = 0.80849 a0
  l=1: 1.6933e-01, 8.3457e-02, 0.4929
  l=2: 2.4190e-02, 2.4192e-02, 1.0001
  l=3: 8.0633e-03, 8.1178e-03, 1.0068
 E = 3.00 eV, k = 0.46957 1/a0, alpha k^2 = 2.42546 a0
  l=1: 5.0799e-01, 7.5800e-02, 0.1492
  l=2: 7.2569e-02, 6.5421e-02, 0.9015
  l=3: 2.4190e-02, 2.4518e-02, 1.0136
Partial cross sections at 0.1 eV (angstrom^2):
  l=0: model 0.5646
  l=1: formula 0.41171, model 0.30383
  l=2: formula 0.01401, model 0.01410
Sensitivity to neglected effects at 0.1 eV:
  p wave, core 1.5 a0: model/formula = 0.9076
  p wave, core 1.9 a0: model/formula = 0.8094
  r^-6 tail, coefficient 50 a0^5: d wave changes by 1.11 %
  same tail, p wave, core reset to 1.889 a0: model/formula = 0.8960
  gas at 10 mTorr, 300 K: spacing 145.9 nm, 1/k = 0.617 nm
no test failed
```
